Ward-Dutton terminal charges of a long monolayer transistor at pinch-off

## From channel continuity to terminal charges

A transient calculation of a transistor has to decide which terminal supplies the current that charges the channel. The steady current-voltage law does not settle this: it says how much current passes through the device, but not how a change of channel charge is shared between source and drain. For a long monolayer channel with constant mobility, biased at pinch-off, the charges to be used are

Q_S = −(2/5) W L C V_ov,

Q_D = −(4/15) W L C V_ov.

Here W and L are the channel width and length, C is the capacitance per area between gate and mobile charge, and V_ov is the gate voltage above threshold. The source carries 60% of the mobile charge and the drain 40%. The split applies to charging currents, within the linear charge law derived below; at finite temperature it shifts, most of all exactly at pinch-off. It does not say that 40% of the electrons sit near the drain, or that they entered through it.

The algebra is in atomic units, so the elementary charge, the electron mass and ħ equal one, and an electron has charge −1. Temperature is expressed as an energy T. The channel runs from the source at x = 0 to the drain at x = L. The source is grounded and the drain voltage V_D is not negative. For another source voltage, all voltages are measured from the source. The currents I_S and I_D are conventional currents, positive when they enter the device.

Consider first the charge at one position. The monolayer has one occupied subband with one valley, two spin states and effective masses m₁ and m₂ along its principal axes. States below energy E, measured from the band edge, fill an ellipse in wavevector space with semi-axes √(2m₁E) and √(2m₂E). Its area is 2π√(m₁m₂) E. Dividing by (2π)² and multiplying by two for spin gives √(m₁m₂) E/π states per area. The density of states is therefore constant:

D = √(m₁m₂)/π.    (1)

Let φ(x) be the electrostatic potential of the sheet, with its zero chosen so that the band edge has energy −φ. Let V(x) be the quasi-Fermi potential, so that the local electrochemical potential of the electrons is −V. It equals zero at the source and V_D at the drain. The electron density n is

n = D ∫ dE / {1 + exp[(E + V)/T]}, from E = −φ to infinity.

The integrand is the derivative of −T ln{1 + exp[−(E + V)/T]}. This function vanishes at the upper limit, so the lower limit alone contributes:

n = D T ln{1 + exp[(φ − V)/T]}.    (2)

Solving for the potential difference gives

φ − V = T ln[exp(n/DT) − 1].    (3)

A second relation comes from the insulator, which has thickness t and relative permittivity κ. In the gradual-channel approximation the potential varies so slowly along x that the field in the insulator is vertical at each position. Gauss's law then gives

n = C_i (V_ov − φ),  C_i = κ/(4πt).    (4)

The threshold is defined by the zero-temperature limit: it is the gate voltage at which the band edge at the source end lies at the source Fermi level, so that n is just zero there. Fixed charge and the difference of work functions are absorbed in this threshold. Charge in traps is left out. Adding n/C_i = V_ov − φ to equation (3) removes φ:

V_ov − V = n/C_i + T ln[exp(n/DT) − 1].    (5)

To see the linear limit, take the factor exp(n/DT) out of the logarithm:

V_ov − V = n/C_i + n/D + T ln[1 − exp(−n/DT)].

The last term is small when n is much larger than DT. Leaving it out gives

n = C (V_ov − V),  1/C = 1/C_i + 1/D.    (6)

Thus the density of states acts as a capacitance in series with the insulator. Close to pinch-off n falls below DT and the omitted logarithm is no longer small compared with T. As n falls from DT to a tenth of DT, its size in voltage grows from about 0.5T to 2.4T. What matters for the channel as a whole is that this voltage is small compared with V_ov. The linear law can therefore serve even when the drain end is not degenerate. Its error is worked out in the second half.

Next consider transport. Electrons move toward lower electrochemical potential, which means toward larger V. Their flux in the direction of the drain, summed over the width, is

J = W μ n ∂V/∂x,    (7)

where μ is the constant mobility. Writing V = φ − (φ − V) splits this flux into a drift part, from the gradient of φ, and a diffusion part, from the gradient of φ − V. By equation (3) the latter is fixed by the density gradient. Equation (7) therefore contains diffusion together with the Einstein relation appropriate to the two-dimensional sheet.

Electrons are neither created nor lost in the channel, and none pass through the insulator. Their conservation reads

∂J/∂x = −W ∂n/∂t.    (8)

At the drain, electrons leave the channel at the rate J(L), which is a conventional current entering from the drain terminal. At the source, electrons enter at the rate J(0), which is a conventional current leaving through the source terminal. Hence

I_D = J(L),  I_S = −J(0).    (9)

In a steady state the two are equal and opposite. When the gate voltage rises, the channel takes up electrons, so J(L) is smaller than J(0).

To isolate the drain current, multiply equation (8) by x/L and integrate from 0 to L. Integration by parts of the left side gives

∫(x/L)(∂J/∂x)dx = [(x/L)J] from 0 to L − (1/L)∫J dx = J(L) − (1/L)∫J dx.

The boundary term at the source is absent because the weight is zero there. The right side of the continuity equation becomes

−W ∫(x/L)(∂n/∂t)dx = (d/dt)[−W ∫(x/L)n dx].

The time derivative can be taken outside because the weight and the limits do not depend on time. Equating the two sides gives

I_D = I_T + dQ_D/dt,    (10)

Q_D = −W ∫(x/L)n dx,    (11)

I_T = (1/L)∫J dx.    (12)

For the source, use the weight 1 − x/L, whose derivative is −1/L. Integration by parts now gives

∫(1 − x/L)(∂J/∂x)dx = −J(0) + (1/L)∫J dx.

Since I_S = −J(0), this is I_S + I_T, and the continuity equation gives

I_S = −I_T + dQ_S/dt,    (13)

Q_S = −W ∫(1 − x/L)n dx.    (14)

The two weights add to one at each position, so Q_S + Q_D is the whole mobile charge −W∫n dx. The gate holds the opposite charge, apart from a constant, and the three terminal currents add to zero.

The separation is useful because I_T is a function of the terminal voltages. Insert equation (7) into equation (12):

I_T = (W μ/L) ∫ n (∂V/∂x)dx = (W μ/L) ∫ n dV, from V = 0 to V_D.    (15)

At a given instant the gate voltage is the same along the channel. Equation (5) then makes n a function of V alone, and the last integral depends on its end points and on the gate voltage. It has the value of the steady current at those terminal voltages, even if the profile n(x,t) is not the steady one.

This property also selects the linear weight. Suppose that some other smooth weight w(x) is used, with w(0) = 0 and w(L) = 1. The term that takes the place of I_T is ∫w′J dx, where a prime denotes d/dx. Define G as the integral of W μ n dV from zero to the local value of V, so that J = ∂G/∂x. A further integration by parts gives

∫w′J dx = w′(L)G(L) − w′(0)G(0) − ∫w″G dx.

The last integral depends on the potential inside the channel unless w″ = 0. With the two end values this condition gives w = x/L. The linear weight is thus the one that separates a transport current fixed by the terminal voltages, for arbitrary interior profiles.

Up to this point no slow change has been assumed: equations (10) to (15) hold for the time-dependent density of the model. But Q_D and Q_S still depend on the whole profile n(x,t). A circuit calculation needs them as functions of voltage, and this requires the quasi-static approximation. It replaces n(x,t) by the steady profile that belongs to the voltages at time t.

The order of the resulting error can be seen for a voltage U that changes at a constant small rate r. After the disturbance at the start of the ramp has died out, write

n(x,t) = n₀(x;U) + r n₁(x;U) + terms of order r²,

where n₀(x;U) is the steady profile. Since dU/dt = r, the time derivative of the drain charge is

dQ_D/dt = r dQ_D⁽⁰⁾/dU + r² dQ_D⁽¹⁾/dU + terms of order r³.

Here Q_D⁽⁰⁾ and Q_D⁽¹⁾ are the weighted integrals of n₀ and n₁. The steady profile therefore gives the charging current correctly to first order in the rate. The first neglected term is smaller by a factor of the order of the ramp's relative change during one transit of the channel.

It remains to find the steady profile under the linear law. Let n₀ = C V_ov now denote the density at the source end, and define

s = n/n₀,  a = 1 − V_D/V_ov.

Equation (6) shows that a is the value of s at the drain. It is one at zero drain voltage and zero at pinch-off, V_D = V_ov. From equation (6), dV = −dn/C at fixed gate voltage. In a steady state J is independent of x, so integrating equation (7) from the source to x gives

J x = −(W μ/C) ∫n dn = (W μ/2C)(n₀² − n²),

where the integral runs from n₀ to n. Setting x = L and n = a n₀ gives the steady current:

J = (W μ n₀²/2CL)(1 − a²) = (W μ C V_ov²/2L)(1 − a²).    (16)

Divide the expression for J x by the one for J L:

x/L = (1 − s²)/(1 − a²),  or  n = n₀ √[1 − (1 − a²)x/L].    (17)

At pinch-off this is n = n₀√(1 − x/L). The square root has a simple origin. A constant current requires n dn/dx to be constant, so n² falls linearly along the channel.

With y = 1 − x/L, the charges at pinch-off follow from two elementary integrals. The source weight is y and the drain weight is 1 − y:

Q_S = −W L n₀ ∫y √y dy = −(2/5) W L n₀,

Q_D = −W L n₀ ∫(1 − y)√y dy = −(2/3 − 2/5) W L n₀ = −(4/15) W L n₀,

with y running from 0 to 1. Replacing n₀ by C V_ov gives the charges stated at the beginning. Their sum is −(2/3) W L C V_ov, and their shares of it are (2/5)/(2/3) = 3/5 and (4/15)/(2/3) = 2/5. The capacitance cancels from these shares, so within the linear law the finite density of states changes the size of the charges but not their division.

## Use, limits and a worked device

The symbols carried over are these. The channel has width W, length L and constant mobility μ. The insulator capacitance C_i and the density of states D combine in series to C, and V_ov is the gate voltage above threshold. The source-end density is n₀ = C V_ov, and a = 1 − V_D/V_ov is the ratio of drain-end to source-end density. The drain charge is the channel charge weighted by x/L, and the source charge is weighted by 1 − x/L. The steady position and density s = n/n₀ obey x/L = (1 − s²)/(1 − a²). At pinch-off the charges are −(2/5) and −(4/15) times W L C V_ov.

An implementation also needs the charges below pinch-off. Write Q_D = −K V_ov d(a) and Q_S = −K V_ov g(a), with K = W L C. From the relation between position and density, d(x/L) = −2s ds/(1 − a²). Exchanging the limits removes the minus sign:

d = [2/(1 − a²)²] ∫(s² − s⁴)ds, from s = a to 1
  = 2(2 − 5a³ + 3a⁵)/[15(1 − a²)²].

The numerator contains the factor (1 − a)², because

2 − 5a³ + 3a⁵ = (1 − a)²(2 + 4a + 6a² + 3a³).

Cancelling it gives a form without a zero denominator at V_D = 0:

d = (4 + 8a + 12a² + 6a³)/[15(1 + a)²].    (18)

The total, in the same units, is

d + g = [2/(1 − a²)] ∫s² ds = (2/3)(1 + a + a²)/(1 + a).

Bringing this to the denominator of equation (18) and subtracting d gives

g = (6 + 12a + 8a² + 4a³)/[15(1 + a)²].    (19)

At a = 1 both functions equal 1/2, as the symmetry of a uniform channel requires. At a = 0 they equal 4/15 and 2/5. Direct integration of the steady transport equation gives drain shares of 49.9%, 44.8% and 40.0% at V_D/V_ov = 0.01, 0.50 and 0.99.

Differentiating equations (18) and (19) gives

d′ = a(16 + 18a + 6a²)/[15(1 + a)³],

g′ = a(4 + 12a + 4a²)/[15(1 + a)³],

where the prime now means d/da. Both vanish at pinch-off. Since ∂a/∂V_D = −1/V_ov and ∂a/∂V_ov = (1 − a)/V_ov, the drain-charge derivatives are

∂Q_D/∂V_D = K d′,

∂Q_D/∂V_ov = −K[d + (1 − a)d′].

At pinch-off they are zero and −(4/15)K. For V_D above V_ov, the long-channel model keeps a = 0, which joins both charges and their first derivatives smoothly to saturation. This neglects any shortening of the channel by the pinched region. For V_ov below zero the linear law has no mobile charge, and a calculation through threshold needs equation (5) instead.

The gate charge is Q_G = −Q_S − Q_D, apart from a constant. At pinch-off ∂Q_G/∂V_D = 0, whereas ∂Q_D/∂V_G = −(4/15)K. The capacitance matrix is therefore not symmetric, and it should not be made symmetric. At V_D = 0 both derivatives equal −K/2. In a time step, differences of the charge functions themselves should be used: they return to zero over a closed cycle of voltages, which a product of capacitance and voltage step need not do.

The split can be tested without using the weights. With V = V_ov − n/C, equations (7) and (8) give

∂n/∂t = (μ/2C) ∂²(n²)/∂x².

Measure x in L, n in a reference value of n₀, and time in τ = L²/(μV_ov). The scaled density ν then obeys ∂ν/∂t = (1/2)∂²(ν²)/∂x². The source value of ν follows a linear ramp u(t), and its drain value is held at zero, so the drain voltage follows the overdrive. If V_D were fixed instead, the result to first order at pinch-off would be the same, because ∂Q_D/∂V_D and ∂Q_S/∂V_D vanish there.

The equation was solved on 300 intervals for a ramp lasting 5τ, once rising and once falling, with |du/dt| = 0.0031. The end currents were compared when u = 1. Half their difference, divided by the rate, is −0.26663 at the drain and −0.40000 at the source. The expected values are −4/15 = −0.26667 and −2/5. The small remainder at the drain is a mesh error: the coefficient is −0.26655 on 150 intervals and −0.26665 on 600. The part of the drain current that does not change sign with the ramp, after subtraction of the steady current, is 0.06% of the charging current.

Temperature changes the split because diffusion matters where the density is low. Differentiating equation (5) at fixed gate voltage gives

−dV/dn = 1/C_i + 1/{D[1 − exp(−n/DT)]}.

For n much smaller than DT the second term tends to T/n. The current is then proportional to −(n/C_i + T)dn/dx, where a small correction from the density of states has been dropped. If n is also much smaller than C_iT, the constant T dominates and the density falls linearly. With zero density at the drain, the total is ∫(1 − x)dx = 1/2 and the drain part is ∫x(1 − x)dx = 1/6, for x in units of L. The drain share is therefore 1/3 in the diffusion limit.

For strong drive in deep saturation, a first correction follows from the same current law. That law was obtained for n well below DT. At larger n the next term of the expansion adds n/(2D) to the bracket n/C_i + T. Being proportional to n, it acts as a small change of 1/C_i and does not alter the form of the result. Higher terms are left out, so the formula is an estimate when n_s reaches a few times DT, and it is compared with the full equation (5) for the device below. Let ε = 2C_iT/n_s, where n_s is the source density. Integrating the current gives

1 − x/L = (s² + εs)/(1 + ε).

The total charge is proportional to (2/3 + ε/2)/(1 + ε). To first order in ε, the source part has the numerator ∫(s² + εs)(2s + ε)s ds = 2/5 + 3ε/4 and the denominator (1 + ε)². The ratio is

source share ≈ (3/5)(1 + 15ε/8 − ε − 3ε/4) = (3/5)(1 + ε/8).

The drain share is therefore about 2/5 − 3ε/40. Diffusion thus raises the source's share of the stored charge, but weakly when V_ov is far above T. In deep saturation the division of the charging currents driven by the gate changes even less. Because n_s ε = 2C_iT does not depend on n_s, the first-order corrections to Q_S and Q_D are constants when the charges are written in terms of n_s, and the derivatives of the two charges with respect to gate voltage keep the ratio 3 to 2 to first order in ε.

A mobility that depends on density has the opposite effect if it rises with n. The linear weights survive, because μ(n)n dV can still be integrated between the terminal voltages. For μ proportional to n^p, constant current makes n^(p+2) fall linearly at pinch-off. With b = 1/(p + 2) and y = 1 − x/L, the total is ∫y^b dy = 1/(1 + b) and the source part is ∫y^(b+1) dy = 1/(2 + b). The drain share is

1 − (1 + b)/(2 + b) = 1/(2 + b) = (2 + p)/(5 + 2p).

The gradual-channel approximation fails at the drain end. For a potential wave of wavevector k on the sheet, Laplace's equation in the insulator gives a potential proportional to sinh(kz), with z measured from the gate. The normal field at the sheet is larger than its uniform value by the factor kt coth(kt) ≈ 1 + k²t²/3. In real space the correction is therefore t²/3 times the second derivative of the potential. Let y now be the distance from the drain. At pinch-off V_ov − V = V_ov√(y/L), whose second derivative has magnitude V_ov/(4L^(1/2)y^(3/2)). Relative to V_ov − V, the lateral correction is

(t²/3)/(4y²) = t²/(12y²).

This expansion locates the onset of failure but does not describe the region closer to the drain.

As a worked device, take an idealized SnO₂ monolayer with one s-like valley on an HfO₂-like insulator. The insulator has t = 20 nm and κ = 16, the channel has L = 5000 nm and W = 10000 nm, and V_D = V_ov = 2 V. The mobility is 20 cm2/Vs. Masses of 0.23 and 0.30 electron masses are rough bulk values, and their use for a monolayer is an assumption. The series capacitance is

C = 0.7083 × 17.58/(0.7083 + 17.58) = 0.681 μF/cm2.

The gate area is 5 × 10⁻⁷ cm2, so W L C V_ov = 681 fC. The terminal charges are

Q_S = −(2/5) × 681 = −272 fC,

Q_D = −(4/15) × 681 = −182 fC.

Per gate area these are −3.40 × 10⁻⁴ and −2.27 × 10⁻⁴ elementary charges per square angstrom. The steady current is (20 × 2 × 0.681 × 10⁻⁶ × 2²)/2 A = 54.5 μA. Dividing the total charge of 454 fC by this current gives a transit time of 8.3 ns. For a gate rising at 1 V/μs, the linear law gives charging terms of −182 fC/2 V × 10⁶ V/s = −91 nA at the drain and −136 nA at the source. The drain collects slightly less current than in the steady state, and the source supplies slightly more electrons.

At 300 K, T = 0.0259 eV and ε ≈ 2 × (0.7083/0.6809) × 0.0259/2 = 0.027. The estimate for deep saturation is a drain share of 39.8%, and the numerical profile from equation (5) also gives 39.8%. At V_D = V_ov the share is 39.9%, and at 400 K the two values are 39.8% and 39.9%. These are shares of the stored charge. At 300 K and V_D = V_ov, the total stored charge is 0.3% below its linear-law value and the steady current is 1.2% above its linear-law value. For a changing gate voltage at fixed V_D, equation (5) at 300 K gives the drain 40.0% of the charging current in deep saturation but about 42% at V_D = V_ov, where a small thermal density remains at the drain end and grows with the gate voltage. The linear-law charging terms above are therefore more accurate in deep saturation than exactly at pinch-off. For the same ramp, equation (5) gives −91 nA and −136 nA in deep saturation, but −101 nA at the drain and −139 nA at the source for V_D = V_ov, so the drain term is then 11% larger than the linear law says. The source Fermi energy of 0.077 eV is three times T at 300 K, so the channel is only moderately degenerate even at its source end.

By the leading-order estimate, the lateral correction reaches 10% at 18 nm from the drain (the full factor kt coth(kt), applied to the same square-root profile continued as zero beyond the drain, gives 11% there). In the linear law, the region between that point and the drain holds 0.02% of the channel charge, which indicates the scale of the effect but is not a bound on it. At the same point the linear law gives a gradient of V of 0.033 MV/cm and a mean electron velocity of 6.6 × 10⁵ cm/s. In deep saturation at 300 K, equation (5) raises this velocity to about 8 × 10⁵ cm/s. Both values are below an assumed saturation velocity of 3 × 10⁶ cm/s. The insulator field is 0.96 MV/cm, against a rough breakdown field of 4 MV/cm. With an assumed barrier of 1 eV above the source Fermi level and a tunnelling mass of 0.2, a rough estimate for cold electrons gives a gate leakage of 3 × 10⁻¹² A, far below the charging currents. The estimate applies the source-end field to the whole gate area, which overstates the cold leakage. It is very sensitive to the barrier height: the same estimate gives 2 × 10⁻⁸ A for 0.8 eV and reaches the 91 nA charging term near 0.77 eV. Thermally assisted tunnelling and leakage through defects are not included.

For a real oxide transistor, a channel length of several micrometres and a mobility of this order are plausible rough values, but a channel one monolayer thick is an idealization. Two assumptions deserve attention in such a device. If traps or barriers make the mobility rise as n^0.5, the drain share becomes 41.7%. If the gate overlaps each contact by 100 nm, the overlap adds 7.8% to the drain's gate capacitance. Including the equal overlap at the source, the apparent drain share of the gate capacitance is (0.2667 + 0.0208)/(0.6667 + 0.0416) = 40.6%. Overlap charge should therefore be modelled separately. A contact resistance of 5 kΩ μm drops 27 mV at each contact, or 1.4% of the overdrive, and mainly reduces the size of the charges. The numerical output below lists the remaining values.

Calculated quantities

```
Channel length, width: 5000, 10000 nm
Insulator: 20 nm, relative permittivity 16
Overdrive and drain voltage: 2.0 V
Mobility: 20 cm2/Vs
Rough masses: 0.23, 0.30 electron masses
Insulator capacitance: 0.7083 uF/cm2
Density-of-states capacitance: 17.58 uF/cm2
Series capacitance: 0.6809 uF/cm2
Source-end density: 8.500e+12 cm^-2
Source charge: -272.4 fC
Drain charge: -181.6 fC
Total channel charge: -453.9 fC
Source charge / area: -3.400e-04 e/angstrom^2
Drain charge / area: -2.267e-04 e/angstrom^2
Source share: 60.0 %
Drain share: 40.0 %
Drain share at VD/Vov=0.01: 49.916 %
Drain share at VD/Vov=0.50: 44.762 %
Drain share at VD/Vov=0.99: 40.004 %
Steady drain current: 54.47 uA
Transit time: 8.33 ns
Gate ramp: 1.0 V/us
Drain charging current: -90.8 nA
Source charging current: -136.2 nA
Transient drain coefficient: -0.26663
Transient source coefficient: -0.40000
Ramp error in drain charging: 0.057 %
Thermal energy at 300 K: 0.02585 eV
Source Fermi energy (cold law): 0.0775 eV
300 K drain share, VD=Vov: 39.89 %
300 K drain share, deep sat.: 39.82 %
400 K drain share, VD=Vov: 39.87 %
400 K drain share, deep sat.: 39.76 %
300 K total-charge shift: -0.34 %
Isotropic-mass C shift: 0.48 %
Mobility density power: 0.5
Drain share with that power: 41.67 %
10 % lateral correction at: 18.3 nm from drain
Charge inside that region: 0.0221 %
Lateral field there: 0.0331 MV/cm
Top fringe scale t/(kappa L): 0.025 %
Assumed saturation velocity: 3.0e+06 cm/s
Velocity limit reached at: 0.89 nm from drain
Insulator field: 0.961 MV/cm
Rough breakdown field: 4.0 MV/cm
Barrier, mass: 1.0 eV, 0.2 electron
Tunnelling exponent: 31.8
Gate leakage estimate: 2.6e-12 A
Contact resistance: 5.0 kOhm um
Voltage drop per contact: 27.2 mV
Gate overlap per contact: 100 nm
Overlap / drain capacitance: 7.80 %
Rough channel band gap: 3.6 eV
```
